# Why a Softer, Reactive Abrasive Can Polish Silica Faster

**The argument under review**

The submitted argument runs as follows. An abrasive particle removes oxide by indenting it and dragging the indentation into a groove. A harder particle indents better. Therefore, at equal particle size, pad pressure and speed, the harder abrasive polishes silica faster. Ceria, which is softer than alumina, should then be the slower of the two, and any high rate obtained with it must come from particle size or loading.

Three questions decide whether this holds. Does the contact indent the oxide at all? If it does, does the groove depend on the hardness of the abrasive? And can material leave the surface without a groove? I take them in turn, for equal spheres of radius $R$, each carrying a load $F$ and sliding at speed $v$ over a flat oxide. Lengths are in nm, forces in nN and times in ns, so that 1 nN/nm² is 1 GPa and 1 nm/ns is 1 m/s.

**1. Does the contact indent the oxide?**

Suppose first that both bodies stay elastic, and neglect friction and adhesion in finding the contact stress. A normal point load $Q$ on an elastic half-space with Young modulus $E$ and Poisson ratio $\nu$ lowers its surface at distance $d$ by $(1-\nu^2)Q/(\pi E d)$. The displacements of oxide and abrasive add, so the pair acts as one half-space with reduced modulus $E^*$:

$$\frac1{E^*}=\frac{1-\nu^2}{E_{\rm oxide}}+\frac{1-\nu^2}{E_{\rm abrasive}} .$$

The same $\nu$ is used for both bodies. Try the pressure $p(r)=p_0\sqrt{1-r^2/a^2}$ inside a contact circle of radius $a$. To find the displacement at distance $x$ from the centre, sum over straight chords through that point. The area element in polar coordinates about the point is $d\,\mathrm{d}d\,\mathrm{d}\varphi$, and its factor $d$ cancels the $1/d$ of the point-load law. A chord at angle $\varphi$ has half-length $L$, with $L^2=a^2-x^2\sin^2\varphi$. At distance $t$ from the chord's midpoint the pressure is $(p_0/a)\sqrt{L^2-t^2}$, whose integral along the chord is $\pi p_0L^2/(2a)$. Angles from 0 to $\pi$ cover each chord once:

$$u(x)=\frac{1}{\pi E^*}\,\frac{\pi p_0}{2a}\int_0^{\pi}(a^2-x^2\sin^2\varphi)\,\mathrm{d}\varphi
=\frac{\pi p_0}{4aE^*}\,(2a^2-x^2).$$

Near its lowest point the sphere has height $x^2/(2R)$, so contact requires $u=\delta-x^2/(2R)$, where $\delta$ is the approach of the bodies. Matching the $x^2$ terms gives $p_0=2aE^*/(\pi R)$; the constant term gives $\delta=a^2/R$. The load is

$$F=\int_0^a 2\pi r\,p(r)\,\mathrm{d}r=\frac{2\pi}{3}a^2p_0 ,$$

so $p_0=3F/(2\pi a^2)$. Equating the two forms of $p_0$,

$$a^3=\frac{3FR}{4E^*},\qquad p_0^3=\frac{8a^3E^{*3}}{\pi^3R^3}=\frac{6FE^{*2}}{\pi^3R^2}.$$

These formulas contain elastic moduli and no hardness.

To see when they fail we need the stress below the surface. Put $\zeta=z/a$, with $z$ the depth, and measure stress in units of $p_0$, tension positive. Superposing the point-load stresses on the axis involves two integrals over the scaled source radius $s$:

$$J_n=\int_0^1\frac{s\sqrt{1-s^2}}{(s^2+\zeta^2)^{n/2}}\,\mathrm{d}s,\qquad n=3,5.$$

The vertical stress is $\sigma_z=-3\zeta^3J_5$. For a point load, the two horizontal stresses sum to $[(1-2\nu)z/\rho^3-3zd^2/\rho^5]/(2\pi)$ per unit force, with $\rho^2=d^2+z^2$. On the axis they are equal by symmetry, so each is half the superposed sum. Replacing $s^2$ by $(s^2+\zeta^2)-\zeta^2$ gives

$$\sigma_r=\tfrac12\left[(1-2\nu)\zeta J_3-3\zeta J_3+3\zeta^3J_5\right]
=-(1+\nu)\zeta J_3+\tfrac32\zeta^3J_5 .$$

Integration by parts, followed by the substitution $q=\sqrt{1-s^2}$, gives

$$J_3=\frac1\zeta-\int_0^1\frac{\mathrm{d}q}{\sqrt{1+\zeta^2-q^2}}
=\frac1\zeta-\arctan\frac1\zeta .$$

Since $\mathrm{d}J_3/\mathrm{d}\zeta=-3\zeta J_5$, and the derivative of the right-hand side is $-1/[\zeta^2(1+\zeta^2)]$, it follows that $\zeta^3J_5=1/[3(1+\zeta^2)]$. With two equal principal stresses, the von Mises stress is $|\sigma_r-\sigma_z|$. In units of $p_0$ it is therefore

$$\frac{3}{2(1+\zeta^2)}-(1+\nu)\left[1-\zeta\arctan\frac1\zeta\right].$$

Let $c$ be its maximum. For $\nu=0.2$, $c=0.667$ at $\zeta=0.448$: yielding starts below the surface. A superposition of the full stress field, sampled off the axis from depth $0.1a$ to $1.5a$, stayed below this value, with a largest result of 0.662. The shallower layer was not sampled, and I assume that it is not the most highly stressed.

A body of yield stress $Y$ yields when $cp_0=Y$. The formula for $p_0^3$ then gives the yield load

$$F_Y=\frac{\pi^3R^2}{6E^{*2}}\left(\frac{Y}{c}\right)^3 .$$

Take $R=50$ nm and $F=20$ nN. The following are round model parameters, not measured properties of ceria, alumina or silica. The Young moduli of the oxide, a soft abrasive and a hard abrasive are 70, 200 and 400 GPa; their hardnesses are 9, 6 and 20 GPa. I adopt the model relation $H=2Y$ between hardness and yield stress, so the yield stresses are 4.5, 3.0 and 10 GPa.

For the hard abrasive $E^*=62.06$ GPa, and

$$a=\left(\frac{3\times20\times50}{4\times62.06}\right)^{1/3}=2.295\ \text{nm},\qquad p_0=1.813\ \text{GPa}.$$

The peak von Mises stress is 1.21 GPa, against the 4.5 GPa at which the oxide yields. The oxide would yield under this abrasive at about 1030 nN, 51 times the working load. For the soft abrasive $a=2.404$ nm and the peak stress is 1.10 GPa, also below its own yield stress of 3.0 GPa. Neither smooth sphere indents the oxide permanently, and making the hard one harder still would change nothing in this model.

The word "smooth" matters. The approach $a^2/R$ is only about 0.1 nm, so on a rough or faceted grain a corner may carry the load instead. Since $F_Y\propto R^2$, a hard tip of radius below about 7 nm carrying the full 20 nN would make the oxide yield. For real grains, the local radius and load have to be known before this result is applied.

Friction adds a shear traction and lowers the yield load, and a hydrated surface layer may be weaker than the bulk. The stress margin is about 3.7 for the oxide under the hard abrasive and 2.7 for the soft abrasive itself. This leaves some room for both effects, but the model does not calculate either. If a hydrated layer did yield, its own strength would matter first.

Adhesion is also left out. It would widen the contact at a given load, raise the pressure at its centre and change the reacted widths found below. It need not be small: for an adhesion energy $W=0.05$ J/m², the pull-off force lies between $3\pi WR/2=12$ nN, the limit for large compliant contacts, and $2\pi WR=16$ nN, the limit for small stiff ones. This contact is near the second limit, so the force is about 15 nN, against a load of 20 nN. The central pressure would rise by about 20%, and the two stress margins would fall to roughly 3.1 and 2.2.

**2. If a groove forms, does the abrasive's hardness set its size?**

Now grant the argument its groove. A rigid sphere ploughs a perfectly plastic oxide of hardness $H_{\rm oxide}$. The material behind the sphere has already been pushed aside, so the front half of the contact carries the load. A uniform normal pressure on a curved surface gives a vertical force equal to the pressure times the projected area. With groove half-width $b$,

$$F=H_{\rm oxide}\frac{\pi b^2}{2},\qquad b^2=\frac{2F}{\pi H_{\rm oxide}} .$$

The groove section is a circular segment, a sector of area $R^2\arcsin(b/R)$ less a triangle of area $b\sqrt{R^2-b^2}$:

$$S=R^2\arcsin\frac bR-b\sqrt{R^2-b^2}.$$

For $b\ll R$ the first term is $Rb+b^3/(6R)$ and the second is $Rb-b^3/(2R)$. Their difference is

$$S\simeq\frac{2b^3}{3R}.$$

The hardness that appears is the oxide's. The abrasive's hardness acts as a condition: the particle must be hard enough not to flatten first. Once it is, further hardness does not deepen the groove in this rigid-plastic model.

The formula also shows how a plausible number can mislead. At 20 nN it gives $b=1.19$ nm and $S=0.0224$ nm². If the particles carry the whole pad pressure $P=30$ kPa, their number per area is $P/F=1.5$ per µm². At $v=1$ m/s, and with all displaced oxide counted as removed, the predicted rate is $(P/F)vS$, or about 2020 nm/min. That does not support the mechanism. The formula presupposes a contact pressure of 9 GPa, whereas the mean elastic pressure, $F/(\pi a^2)=2p_0/3$, is about 1.2 GPa. The groove whose volume has been calculated does not form.

**3. Can oxide leave without a groove?**

For ceria on silica, the proposed surface reaction is

$$\mathrm{Ce{-}OH+HO{-}Si\rightarrow Ce{-}O{-}Si+H_2O}.$$

As the particle moves on, the bridge is pulled. It may break without removing anything, or the silicon unit may come away with the particle because its bonds to the oxide network break instead. I take this reaction as an input. The analysis below finds its consequences for the rate; it does not establish the atomic path or the part played by Ce³⁺ sites.

Let an unbonded site in contact form a bridge at rate $k$, uniform over the contact and independent of pressure. Assume also that the abrasive always has a free site to offer, and that no bridge forms outside the contact circle. The last assumption is a strong idealisation. At distance $\rho a$ from the centre, with $\rho>1$, the standard Hertz result for the gap is $(a^2/\pi R)[\sqrt{\rho^2-1}+(\rho^2-2)\arccos(1/\rho)]$. For the soft abrasive this is only 0.05 nm at $1.5a$ and 0.14 nm at $2a$, so sites able to bond across such a gap would widen the reacted track. Assume that each site forms at most one bridge per pass. If broken bridges could reform under the same particle, removal would be greater and the saturation found below would be weaker. A site at sideways distance $y$ from the centre of the track is covered for a time $2\sqrt{a^2-y^2}/v$. First-order kinetics gives the probability that it has bonded before the particle leaves. Integrated across the track, this probability defines an effective reacted width:

$$w=\int_{-a}^{a}\left[1-\exp\left(-\frac{2k\sqrt{a^2-y^2}}{v}\right)\right]\mathrm{d}y .$$

Set $y=a\sin\theta$ and $\kappa=2ka/v$, the bonding rate times the central dwell time. By symmetry,

$$w=2a\int_0^{\pi/2}\cos\theta\left(1-e^{-\kappa\cos\theta}\right)\mathrm{d}\theta .$$

Integrate by parts, taking $\sin\theta$ as the integral of $\cos\theta$. The boundary term vanishes at $\theta=0$ because of the sine, and at $\pi/2$ because the bracket is zero. The derivative of the bracket is $-\kappa\sin\theta\,e^{-\kappa\cos\theta}$, so

$$w=2a\kappa\int_0^{\pi/2}\sin^2\theta\,e^{-\kappa\cos\theta}\,\mathrm{d}\theta .$$

The modified Bessel function $I_1(\kappa)$ and the modified Struve function $L_1(\kappa)$ are $(2\kappa/\pi)$ times the integrals of $\sin^2\theta\cosh(\kappa\cos\theta)$ and $\sin^2\theta\sinh(\kappa\cos\theta)$ over the same range. Because $\cosh X-\sinh X=e^{-X}$,

$$w=\pi a\,[I_1(\kappa)-L_1(\kappa)].$$

Each particle sweeps reacted area at the rate $vw$. Let $\sigma$ be the number of sites per area, $\Omega$ the volume of one SiO₂ unit, and $\phi$ the probability that a bridge removes a unit. Sites are assumed to be rehydroxylated between passes. The surface then recedes at

$$\frac{\mathrm{d}h}{\mathrm{d}t}=\frac PF\,v\,\phi\sigma\Omega\,w .$$

Hardness is absent. The abrasive enters through its chemistry, in $k$ and $\phi$, and through its elastic compliance, in $a$.

*Slow reaction.* For small $\kappa$, expand the exponential to first order. The integrals of $\sin^2\theta$ and $\sin^2\theta\cos\theta$ are $\pi/4$ and $1/3$, hence

$$w\simeq\frac{\pi ka^2}{v}\left(1-\frac{4\kappa}{3\pi}\right).$$

To leading order $vw$ is independent of speed: faster sliding covers more sites but gives each less time to react.

*Fast reaction.* For large $\kappa$, sites fail to bond mainly at the track edges, where the dwell time is short. With $\theta=\pi/2-\epsilon$, the lost part of the integral is approximately $\int_0^\infty\epsilon e^{-\kappa\epsilon}\mathrm{d}\epsilon=1/\kappa^2$, so $w\simeq2a(1-1/\kappa^2)$. The rate is then nearly proportional to speed.

**4. The comparison the argument should have made**

Give the soft abrasive $k=0.5$ ns⁻¹ and the hard one $k=0.01$ ns⁻¹. For both, take $\sigma=5$ nm⁻², $\Omega=0.045$ nm³ and $\phi=0.01$. These too are chosen values, so the example shows that the ordering can reverse; it does not predict the rate of a particular slurry.

For the soft abrasive $\kappa=2\times0.5\times2.404/1=2.404$, which gives $w=3.94$ nm, or 82% of the contact diameter. A simulation with random bonding times gave $3.942\pm0.003$ nm. The removed section is

$$\phi\sigma\Omega w=0.01\times5\times0.045\times3.941=0.00887\ \text{nm}^2 .$$

Multiplying by $P/F=1.5\times10^{-6}$ nm⁻² and $v=1$ nm/ns gives $1.33\times10^{-8}$ nm/ns, or **798 nm/min**. For the hard abrasive $\kappa=0.0459$ and $w=0.162$ nm, and the rate is **33 nm/min**. In this model the abrasive that is softer than the oxide removes it 24 times faster. The figures depend on where bonding stops. If sites could also bond across a gap of up to 0.1 nm, the reactive radius of the soft abrasive would be 4.3 nm instead of 2.4 nm, its rate would be about 1640 nm/min, and the ratio would fall to about 15. The ordering would remain.

Which property causes this? Give the hard abrasive the soft one's $k$ and its rate rises to 750 nm/min. With the properties exchanged in this order, chemistry accounts for a factor $750/32.9\simeq22.8$. This is less than the ratio of 50 between the bonding rates because the faster reaction is already partly saturated. The remaining factor, 1.064, which would be closer to 1 if sites could bond across the gap, comes from compliance: the softer abrasive also has the lower modulus here, and its contact is wider. Hardness and modulus are separate properties, and this small gain belongs to the modulus. It could also change sign if $k$ increased steeply enough with pressure, since the stiffer particle presses harder on a smaller area. With $k$ near 0.5 ns⁻¹ and uniform over the contact, that means growth faster than about the square of the contact pressure. This is not an extreme requirement: a stress-activated rate $k\propto e^{pV/k_BT}$ with an activation volume $V$ of 0.01 nm³ has a local exponent $pV/k_BT\approx2.7$ at room temperature and the mean pressure of 1.1 GPa.

Rehydroxylation of the oxide has some time to act. A given point is covered by a soft particle on average once every 0.139 ms, while the central dwell time is 4.8 ns. The formula requires renewal to be much faster than this interval. If the two times were comparable, many sites would not be ready for the next pass, and the formula would overestimate the rate.

The abrasive's own sites have far less time. A sphere that slides without rolling keeps the same patch in contact. If that patch has as many sites per area as the oxide, its $\sigma\pi a^2\simeq91$ sites must form $\sigma vw\simeq20$ bridges per ns, so each is needed again after about 4.6 ns. The formula assumes that the sites are free again much sooner, or that rolling brings up fresh ones. It also assumes that removed silica does not stay on the patch: at the chosen $\phi$, one unit per site would collect in about 460 ns. If the abrasive's sites were renewed slowly, both rates would fall and the advantage of a large $k$ would shrink.

**5. Where the argument regains its force**

Hard particles can matter when a few of them carry large loads on small contacts, as a sharp-edged oversized grain or an agglomerate may. Size alone is not enough, because the yield load grows as $R^2$. Put 3000 nN, which is above the oxide's yield load, on a tip of the same 50 nm radius. The ploughing formula then gives a half-width of 14.6 nm and a section of 42 nm². This rigid-plastic figure is likely to overestimate the permanent groove. The elastic mean pressure grows as $F^{1/3}$ and would be about 6.4 GPa here, still short of the 9 GPa that the formula presupposes; it would reach 9 GPa only near 8300 nN. The contact is therefore only partly plastic, and part of the indentation recovers elastically. Some of the displaced oxide may also pile up beside the track instead of leaving.

Compare the most that the reaction could remove in one pass with the chosen $\phi$ and at most one bridge per site. No contact is wider than the particle, so $w\le2R$ and the section cannot exceed

$$\phi\sigma\Omega\,2R=0.00225\times100=0.225\ \text{nm}^2 .$$

The rigid-plastic groove is 188 times larger. Mechanical removal would exceed this chemical ceiling if the oxide actually detached came to little more than 0.5% of that estimated volume, which leaves wide room for the overestimate. This compares single passes. At fixed pad pressure, contacts carrying 3000 nN are 150 times fewer than contacts carrying 20 nN. To match the soft abrasive's 798 nm/min, about 3% of the estimated groove volume would have to detach if such contacts carried the whole pressure, and more if they carried only part of it. In this regime an abrasive hard enough to plough can be faster, at the price of a scratched surface. The soft abrasive has meanwhile passed its own yield load, about 400 nN.

**6. Evidence that would separate the mechanisms**

A rate proportional to speed would not establish indentation. Ploughing gives $(P/F)vS$, which is linear in $v$ at fixed load, but so does the fast-reaction limit. The soft abrasive of the example lies between the chemical limits, with a local speed exponent of 0.67.

Pressure needs similar care. If more pad pressure brings more particles into contact at fixed $F$, both mechanisms give a rate linear in $P$. If instead the number of particles is fixed, $F\propto P$. The groove section then grows as $P^{3/2}$ for shallow grooves. With bonding confined to the contact circle and $k$ independent of pressure, the chemical rate follows $a^2\propto P^{2/3}$ for slow reaction and $a\propto P^{1/3}$ for fast reaction. Bonding across the surrounding gap would make both dependences weaker. A rate constant that grows with contact pressure would make the slow-reaction dependence steeper: if $k\propto p_0^n$, its exponent is $(2+n)/3$, which equals the groove's $3/2$ at $n=2.5$. The pressure exponent alone therefore does not identify the mechanism.

A more direct experiment would change the surface chemistry while keeping the same particles, load and speed, and check that the oxide's own strength has not changed. A large change in rate would then be hard to assign to abrasive hardness, which has stayed the same. I recommend that the claim be restricted to contacts shown to exceed the oxide's yield load, and there to comparing an abrasive hard enough to plough with one that flattens first. The comparison with ceria should include a measured or independently estimated bonding rate. The numerical output below gives the main values for the example.

## Computed results

```
Particle radius R = 50 nm; load F = 20 nN
Sliding speed v = 1.0 m/s; pad pressure P = 30 kPa
Poisson ratio, all bodies = 0.2
Young modulus oxide, soft, hard = 70, 200, 400 GPa
Hardness oxide, soft, hard = 9, 6, 20 GPa
Yield stress oxide, soft, hard = 4.5, 3.0, 10.0 GPa
Bonding rate k soft, hard = 0.50, 0.01 per ns
Site density = 5.0 per nm^2; unit volume = 0.045 nm^3
Removal probability per bond phi = 0.01
Active particles per area P/F = 1.50 per um^2
Reduced modulus soft, hard = 54.01, 62.06 GPa
Contact radius soft, hard = 2.404, 2.295 nm
Peak pressure soft, hard = 1.653, 1.813 GPa
Yield factor c = 0.6673 at depth z/a = 0.448
Largest sampled off-axis stress / p0 = 0.6622
Peak von Mises soft, hard = 1.103, 1.210 GPa
Load to yield oxide under hard abrasive = 1029 nN
That yield load / working load = 51.4
Load to yield soft abrasive = 402 nN
Central dwell time, soft = 4.807 ns
kappa soft, hard = 2.404, 0.0459
Reacted width soft, hard = 3.9414, 0.1623 nm
Random-event width, soft = 3.9418 +/- 0.0029 nm
Removed section soft, hard = 0.008868, 0.000365 nm^2
Removal rate, soft reactive = 798.1 nm/min
Removal rate, hard weakly reactive = 32.86 nm/min
Rate ratio soft/hard = 24.3
Rate, hard abrasive given soft k = 750.1 nm/min
Rate ratio soft/hard at equal k = 1.064
Mean time between passes, soft = 0.139 ms
Speed exponent at kappa 0.01 = 0.0042
Speed exponent at kappa 20 = 0.9949
Speed exponent, soft example = 0.668
Invalid light-load groove: half-width = 1.189 nm
Invalid light-load groove: section = 0.02244 nm^2
Invalid indentation rate at light load = 2020 nm/min
Heavy load = 3000 nN; groove half-width = 14.57 nm
Heavy-load groove section = 42.32 nm^2
Reactive section ceiling = 0.2250 nm^2
```
